# Why a sharp quantum-well gain edge gives a divergent linewidth enhancement factor: a numerical check

```python
# Result under test: a sharp one-subband quantum well with a fixed edge has
#   alpha(edge + x) -> (1/pi) ln(cutoff/x),  x -> 0+,
# because its differential gain has a step and the index follows by
# Kramers-Kronig. Broadening of half width gamma makes alpha finite.
# alpha = (d eps1/dN)/(d eps2/dN), time factor exp(-i omega t).
# x: photon energy minus edge (eV); N: sheet density (1e12 cm^-2).
# Lengths are in nm and energies in eV unless a label says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, wofz

KB = const.k / const.e
HBAR2_M0 = const.hbar**2 / const.m_e / const.e * 1e18
HBAR_C = const.hbar * const.c / const.e * 1e9
E2_EPS0 = const.e / const.epsilon_0 * 1e9

# Rough parameters of an InP-based well emitting near 1550 nm
EDGE, WIDTH, TEMP, DENSITY = 0.80, 7.0, 300.0, 1.5
M_E, M_H, M_HZ = 0.045, 0.15, 0.40
KANE_ENERGY, INDEX, STATIC_EPS = 25.0, 3.4, 14.0
DEPHASING_PS = 0.1
GAP_SHIFT = 0.020       # eV at N = 1, growing as the cube root of N
M_R = M_E * M_H / (M_E + M_H)
GAMMA = const.hbar / const.e / (DEPHASING_PS * 1e-12)
STRENGTH = E2_EPS0 * KANE_ENERGY * M_R / (4 * EDGE**2 * WIDTH)


def density_scale(mass, temp=TEMP):
    return 100 * mass * KB * temp / (np.pi * HBAR2_M0)


def inversion(x, N=DENSITY, temp=TEMP, hh2=0.0):
    """Inversion and its N derivative; hh2 = Boltzmann factor of a
    second hole subband (zero in the one-subband model)."""
    kt = KB * temp
    ne, nh = density_scale(M_E, temp), density_scale(M_H, temp)
    ae, q = np.expm1(N / ne), np.expm1(N / nh)
    ah = 2 * q / (1 + hh2 + np.sqrt((1 + hh2)**2 + 4 * hh2 * q))
    fe = expit(np.log(ae) - x * M_R / M_E / kt)
    fh = expit(np.log(ah) - x * M_R / M_H / kt)
    fe0, fh0 = ae / (1 + ae), ah / (1 + ah)
    second = ah * hh2 / (1 + ah * hh2)
    change = fe * (1 - fe) / (ne * fe0)
    change = change + fh * (1 - fh) / (nh * (fh0 + second))
    return fe + fh - 1, change


GL_X, GL_W = np.polynomial.legendre.leggauss(16)


def offsets(x0, width):
    """Graded Gauss nodes, measured from x0, covering x = 0 to 400 eV."""
    low, high = -x0, 400.0 - x0
    steps = width * 2.0**np.arange(0, 60)
    cuts = np.concatenate(([low, high, 0.0], steps, -steps,
                           np.arange(0, 4.01, 0.05) - x0))
    cuts = np.unique(cuts[(cuts >= low) & (cuts <= high)])
    half, mid = np.diff(cuts) / 2, (cuts[1:] + cuts[:-1]) / 2
    nodes = mid[:, None] + half[:, None] * GL_X
    return nodes.ravel(), (half[:, None] * GL_W).ravel()


def response(x0, gamma, which, edge=EDGE, order=1, **state):
    """Minus scaled complex permittivity (which=0), or its N derivative
    at fixed edge (which=1); order=2 gives the energy derivative."""
    u, w = offsets(x0, gamma)
    pair = edge + x0 + u
    weight = (EDGE / pair)**2 * inversion(x0 + u, **state)[which]
    z = edge + x0 + 1j * gamma
    if order == 1:
        kernel = 1 / (u - 1j * gamma) + 1 / (pair + z)
    else:
        kernel = 1 / (u - 1j * gamma)**2 - 1 / (pair + z)**2
    return np.sum(w * weight * kernel) / np.pi


def alpha(x0, gamma, **state):
    r = response(x0, gamma, 1, **state)
    return r.real / r.imag


def peak_offset(gamma, **state):
    def slope(x):
        first = response(x, gamma, 0, **state).imag
        second = response(x, gamma, 0, order=2, **state).imag
        return first + (EDGE + x) * second
    return brentq(slope, 0.0, 0.12, xtol=1e-13)


def differential_weight(x):
    return (EDGE / (EDGE + x))**2 * inversion(x)[1]


def alpha_sharp(x):
    """Direct principal-value Kramers-Kronig integral, no broadening."""
    def f(y):
        return 2 * (EDGE + y) * differential_weight(y) / (2 * EDGE + x + y)

    def far_part(t):
        y = np.exp(t)
        return f(y) * y / (y - x)
    near = quad(f, 0, 2 * x, weight='cauchy', wvar=x)[0]
    far = quad(far_part, np.log(2 * x), np.log(20.0), limit=400)[0]
    return (near + far) / (np.pi * differential_weight(x))


# Cutoff of the logarithm
s0 = differential_weight(0.0)
b = 0.03
log_cut = np.log(b)
log_cut += quad(lambda y: (differential_weight(y) / s0 - 1) / y, 0, b)[0]
log_cut += quad(lambda t: differential_weight(np.exp(t)) / s0,
                np.log(b), np.log(20.0), limit=300)[0]
log_cut += quad(lambda y: differential_weight(y) / s0 / (2 * EDGE + y),
                0, 8, points=[0.05, 0.2, 1.0], limit=300)[0]
cutoff = np.exp(log_cut)

# Sharp edge: gain maximum, logarithm, and equal index change on both sides
grid = np.linspace(0, 2, 4001)
sharp_gain = EDGE / (EDGE + grid) * inversion(grid)[0]
assert np.argmax(sharp_gain) == 0 and sharp_gain[0] > 0
sharp = {x: alpha_sharp(x) for x in (1e-2, 1e-3, 1e-4, 1e-5, 1e-6)}
for x in (1e-5, 1e-6):
    assert abs(sharp[x] - np.log(cutoff / x) / np.pi) < 3e-3
sharp_slope = (sharp[1e-6] - sharp[1e-5]) / np.log(10)
assert abs(sharp_slope * np.pi - 1) < 5e-3
above = response(1e-6, 1e-10, 1).real
below = response(-1e-6, 1e-10, 1).real
assert abs(above / below - 1) < 2e-3

# Explicit k sum, with chemical potentials found from the sum itself
dk = 2.2 / 60000
k = (np.arange(60000) + 0.5) * dk
energy_e = HBAR2_M0 * k**2 / (2 * M_E)
energy_h = HBAR2_M0 * k**2 / (2 * M_H)


def filling(N, energy):
    def excess(mu):
        f = expit((mu - energy) / (KB * TEMP))
        return 100 * np.sum(k * f) * dk / np.pi - N
    mu = brentq(excess, -0.5, 0.5, xtol=1e-14)
    return expit((mu - energy) / (KB * TEMP))


h = 1e-3
change = sum(filling(DENSITY + h, en) - filling(DENSITY - h, en)
             for en in (energy_e, energy_h)) / (2 * h)
pair_energy = EDGE + energy_e + energy_h
z_test = EDGE + 0.01 + 1j * GAMMA
oscillator = E2_EPS0 * HBAR2_M0 * KANE_ENERGY / 4 / WIDTH / pair_energy**2
k_sum = np.sum(k * dk / np.pi * oscillator * change
               * (1 / (pair_energy - z_test) + 1 / (pair_energy + z_test)))
k_formula = STRENGTH * response(0.01, GAMMA, 1)
assert abs(k_sum / k_formula - 1) < 1e-4

# The broadened response still obeys Kramers-Kronig
x_peak = peak_offset(GAMMA)
e_peak = EDGE + x_peak


def kk_numerator(en):
    absorptive = response(en - EDGE, GAMMA, 1).imag
    return 2 * en * absorptive / (en + e_peak) / np.pi


kk_real = quad(kk_numerator, e_peak - 0.1, e_peak + 0.1,
               weight='cauchy', wvar=e_peak, limit=200)[0]
for lo, hi in ((0, e_peak - 0.1), (e_peak + 0.1, 3), (3, 100)):
    kk_real += quad(lambda en: kk_numerator(en) / (en - e_peak),
                    lo, hi, limit=200)[0]
r_peak = response(x_peak, GAMMA, 1)
assert abs(kk_real / r_peak.real - 1) < 1e-3

# Small-width laws at the edge and at the displaced peak
d = 1e-5
gain_slope0 = (EDGE / (EDGE + d) * inversion(d)[0]
               - EDGE / (EDGE - d) * inversion(-d)[0]) / (2 * d)
inv0 = float(inversion(0.0)[0])
assert abs(alpha(0, 1e-7) - 2 / np.pi * np.log(cutoff / 1e-7)) < 3e-3
peak_alpha = {}
for g in (1e-7, 1e-8):
    xp = peak_offset(g)
    assert abs(xp / np.sqrt(g * inv0 / (np.pi * -gain_slope0)) - 1) < 0.02
    peak_alpha[g] = alpha(xp, g)
    assert abs(peak_alpha[g] / (np.log(cutoff / xp) / np.pi) - 1) < 0.01
peak_slope = (peak_alpha[1e-8] - peak_alpha[1e-7]) / np.log(10)
assert abs(peak_slope * 2 * np.pi - 1) < 0.03

# Gaussian edge disorder also removes the singularity
sigma = 1e-6
u, w = offsets(0.0, sigma)
root2s = np.sqrt(2) * sigma
gauss_kernel = 1j * np.sqrt(np.pi) * wofz(-u / root2s) / root2s
gauss = np.sum(w * differential_weight(u)
               * (gauss_kernel + 1 / (2 * EDGE + u)))
gauss_alpha = gauss.real / gauss.imag
gauss_law = 2 / np.pi * (np.log(cutoff / sigma)
                        + (np.euler_gamma + np.log(2)) / 2)
assert abs(gauss_alpha - gauss_law) < 3e-3

# An edge that moves with density adds a pole
def moving_derivative(x, gamma, shift):
    step = 1e-4 * DENSITY
    values = []
    for N in (DENSITY + step, DENSITY - step):
        edge = EDGE - shift * (N**(1 / 3) - DENSITY**(1 / 3))
        values.append(response(EDGE + x - edge, gamma, 0, edge=edge, N=N))
    return (values[0] - values[1]) / (2 * step)


fixed = moving_derivative(x_peak, GAMMA, 0.0)
assert abs(fixed / r_peak - 1) < 1e-5
edge_rate = -GAP_SHIFT / 3 * DENSITY**(-2 / 3)
xs = 2e-5
pole = (moving_derivative(xs, 1e-9, GAP_SHIFT)
        - moving_derivative(xs, 1e-9, 0.0)).real
assert abs(pole / (inv0 * edge_rate / (np.pi * xs)) - 1) < 0.02

# Edge derivative in closed form, and its loss at low temperature
ne, nh = density_scale(M_E), density_scale(M_H)
closed = np.exp(-DENSITY / ne) / ne + np.exp(-DENSITY / nh) / nh
step = 1e-4
numeric = (inversion(0.0, N=DENSITY + step)[0]
           - inversion(0.0, N=DENSITY - step)[0]) / (2 * step)
assert abs(numeric / closed - 1) < 1e-6
assert inversion(0.0, temp=20.0)[1] < 1e-3 * closed

# Example and sizes of neglected effects
peak_gain = (e_peak * STRENGTH * response(x_peak, GAMMA, 0).imag
             / (HBAR_C * INDEX) * 1e7)
assert peak_gain > 0
dg = e_peak * STRENGTH * r_peak.imag / (HBAR_C * INDEX) * 1e7
dn = -STRENGTH * r_peak.real / (2 * INDEX)
plasma = 0.01 * E2_EPS0 * HBAR2_M0 / (M_R * e_peak**2 * WIDTH) / STRENGTH
moved = moving_derivative(x_peak, GAMMA, GAP_SHIFT)
hh_gap = 3 * np.pi**2 * HBAR2_M0 / (2 * M_HZ * WIDTH**2)
boltz = np.exp(-hh_gap / (KB * TEMP))
x_hh2 = peak_offset(GAMMA, hh2=boltz)
x_hot = peak_offset(GAMMA, temp=350.0)
rydberg = const.value('Rydberg constant times hc in eV')
exciton = 4 * rydberg * M_R / STATIC_EPS**2

print(f"edge energy: {EDGE:.3f} eV; well width: {WIDTH:.1f} nm")
print(f"edge wavelength: {2*np.pi*HBAR_C/EDGE:.0f} nm")
print(f"temperature: {TEMP:.0f} K; kT: {1e3*KB*TEMP:.2f} meV")
print(f"sheet density: {DENSITY:.2f} 1e12 cm^-2")
print(f"masses e, h in plane, h growth: {M_E}, {M_H}, {M_HZ} m0")
print(f"reduced mass: {M_R:.4f} m0")
print(f"Kane energy: {KANE_ENERGY:.0f} eV; index: {INDEX:.1f}")
print(f"density scales N_e, N_h: {ne:.3f}, {nh:.3f} 1e12 cm^-2")
print(f"edge inversion: {inv0:.3f} (dimensionless)")
print(f"edge derivative s0: {closed:.4f} per 1e12 cm^-2")
print(f"logarithm cutoff Lambda: {1e3*cutoff:.2f} meV")
for x, a in sharp.items():
    print(f"sharp alpha at x = {1e3*x:g} meV: {a:.3f}")
print(f"sharp alpha gain per e-fold: {sharp_slope:.4f}")
print(f"x needed for sharp alpha = 10: {cutoff*np.exp(-10*np.pi):.2e} eV")
print(f"dephasing time: {DEPHASING_PS:.2f} ps")
print(f"half width gamma: {1e3*GAMMA:.3f} meV")
print("gamma (meV) | peak offset (meV) | alpha edge | alpha peak")
for g in (1e-2, GAMMA, 3e-3, 1e-3, 1e-4, 1e-5, 1e-7):
    xp = peak_offset(g)
    print(f"{1e3*g:.4g} | {1e3*xp:.4f} | {alpha(0,g):.3f} | {alpha(xp,g):.3f}")
print(f"peak alpha gain per e-fold of 1/gamma: {peak_slope:.4f}")
print(f"Gaussian sigma: {1e3*sigma:.4f} meV; edge alpha: {gauss_alpha:.3f}")
print(f"example peak energy: {e_peak:.4f} eV")
print(f"example material gain: {peak_gain:.0f} cm^-1")
print(f"differential gain: {dg:.0f} cm^-1 per 1e12 cm^-2")
print(f"differential index: {dn:.5f} per 1e12 cm^-2")
print(f"example peak alpha: {r_peak.real/r_peak.imag:.3f}")
print(f"plasma addition to alpha: {plasma/r_peak.imag:.3f}")
print(f"gap-shift coefficient at N=1: {1e3*GAP_SHIFT:.1f} meV")
print(f"edge rate: {1e3*edge_rate:.2f} meV per 1e12 cm^-2")
print(f"alpha with gap shift: {moved.real/moved.imag:.3f}")
print(f"alpha with gap shift + plasma: {(moved.real+plasma)/moved.imag:.3f}")
print(f"second hole level spacing: {1e3*hh_gap:.1f} meV")
print(f"alpha with second hole level: {alpha(x_hh2,GAMMA,hh2=boltz):.3f}")
print(f"alpha at 350 K, same density: {alpha(x_hot,GAMMA,temp=350.0):.3f}")
print(f"static permittivity: {STATIC_EPS:.1f} (relative)")
print(f"unscreened 2D exciton energy: {1e3*exciton:.2f} meV")
print("all good")
```

Running it gives:

```
edge energy: 0.800 eV; well width: 7.0 nm
edge wavelength: 1550 nm
temperature: 300 K; kT: 25.85 meV
sheet density: 1.50 1e12 cm^-2
masses e, h in plane, h growth: 0.045, 0.15, 0.4 m0
reduced mass: 0.0346 m0
Kane energy: 25 eV; index: 3.4
density scales N_e, N_h: 0.486, 1.620 1e12 cm^-2
edge inversion: 0.558 (dimensionless)
edge derivative s0: 0.3385 per 1e12 cm^-2
logarithm cutoff Lambda: 804.07 meV
sharp alpha at x = 10 meV: 1.360
sharp alpha at x = 1 meV: 2.126
sharp alpha at x = 0.1 meV: 2.862
sharp alpha at x = 0.01 meV: 3.595
sharp alpha at x = 0.001 meV: 4.328
sharp alpha gain per e-fold: 0.3183
x needed for sharp alpha = 10: 1.83e-14 eV
dephasing time: 0.10 ps
half width gamma: 6.582 meV
gamma (meV) | peak offset (meV) | alpha edge | alpha peak
10 | 18.3388 | 2.465 | 1.173
6.582 | 15.5414 | 2.787 | 1.253
3 | 10.9771 | 3.379 | 1.391
1 | 6.4961 | 4.168 | 1.566
0.1 | 2.0746 | 5.707 | 1.917
0.01 | 0.6562 | 7.188 | 2.272
0.0001 | 0.0656 | 10.122 | 2.998
peak alpha gain per e-fold of 1/gamma: 0.1588
Gaussian sigma: 0.0010 meV; edge alpha: 9.061
example peak energy: 0.8155 eV
example material gain: 4031 cm^-1
differential gain: 3600 cm^-1 per 1e12 cm^-2
differential index: -0.05456 per 1e12 cm^-2
example peak alpha: 1.253
plasma addition to alpha: 0.289
gap-shift coefficient at N=1: 20.0 meV
edge rate: -5.09 meV per 1e12 cm^-2
alpha with gap shift: 1.027
alpha with gap shift + plasma: 1.314
second hole level spacing: 57.6 meV
alpha with second hole level: 1.266
alpha at 350 K, same density: 1.194
static permittivity: 14.0 (relative)
unscreened 2D exciton energy: 9.61 meV
all good
```
